\section*{Three dopants, one anneal: comments on the bounds for $f_I$}

A model silicon wafer holds As, B and Sb in dilute layers and is annealed at 1000\,$^\circ$C while its surface injects point defects. For dopant $X$, let $r_X=D_X/D_X^*$ be the diffusivity in this anneal divided by that in an inert anneal at the same temperature. Let $s_I=C_I/C_I^*$ and $s_V=C_V/C_V^*$ be the concentrations of interstitials and vacancies relative to equilibrium. The fraction $f_X$, short for $f_I(X)$, is the part of $D_X^*$ carried by interstitials, and vacancies carry the rest. Then
\begin{equation}
r_X=f_X s_I+(1-f_X)s_V ,\qquad 0\le f_X\le 1 ,
\label{eq:r}
\end{equation}
and, with all ratios positive,
\begin{equation}
s_V\ge s_I:\quad f_B\ge L\equiv 1-\frac{r_B}{r_{Sb}} ;
\qquad
s_I\ge s_V:\quad f_{Sb}\le U\equiv\frac{r_{Sb}}{r_B} .
\label{eq:bounds}
\end{equation}

\textbf{Question.} One condition of the anneal is changed. Which way do $L$, $U$ and the inferred $s_I$ and $s_V$ move, and how far?

\subsection*{Comments on the two lines above}

\paragraph{Beside (\ref{eq:r}): why linear?}
Let dopant--defect pairs be in local equilibrium with their partners and hold a small part of the dopant. The pair concentrations are then $K_{XI}C_XC_I$ and $K_{XV}C_XC_V$. With pair diffusivities $d_{XI}$ and $d_{XV}$,
\begin{equation}
D_X=d_{XI}K_{XI}C_I+d_{XV}K_{XV}C_V .
\end{equation}
Temperature and Fermi level are the same as in the inert anneal, so the coefficients are too. Division by $D_X^*$ gives (\ref{eq:r}), with $f_X=d_{XI}K_{XI}C_I^*/D_X^*$.

\paragraph{Beside ``in this anneal'': which moment?}
Let $s_I$ and $s_V$ vary in time but be uniform across the layers and common to all three dopants. The new variable $S=\int D_X\,dt$ turns $\partial C/\partial t=D_X(t)\,\partial^2C/\partial x^2$ into $\partial C/\partial S=\partial^2C/\partial x^2$. The final profile therefore yields the time average of $D_X$. Since (\ref{eq:r}) is linear, it holds between time averages, and from here on $r_X$, $s_I$ and $s_V$ denote these. The order $s_V\ge s_I$ is required of the averages, not of each moment.

\paragraph{Beside (\ref{eq:bounds}): the missing steps.}
By (\ref{eq:r}), $r_X$ is a weighted mean of $s_I$ and $s_V$, so it cannot exceed the larger of them. For $s_V\ge s_I$, drop the interstitial term of boron and then use $s_V\ge r_{Sb}$:
\begin{equation}
r_B\ge(1-f_B)s_V\ge(1-f_B)r_{Sb} .
\end{equation}
For $s_I\ge s_V$, drop the vacancy term of antimony and then use $s_I\ge r_B$:
\begin{equation}
r_{Sb}\ge f_{Sb}s_I\ge f_{Sb}r_B .
\end{equation}
Neither chain uses a relation between $s_I$ and $s_V$ such as $s_Is_V=1$, nor a value for any $f_X$. What they do use is (\ref{eq:r}) and the direction of injection.

\paragraph{Beside ``$s_V\ge s_I$'': can the ratios show the direction?}
Subtracting (\ref{eq:r}) for the two dopants gives
\begin{equation}
r_B-r_{Sb}=(f_B-f_{Sb})(s_I-s_V) .
\end{equation}
The sign of the left side reveals the direction if the order of $f_B$ and $f_{Sb}$ is known. Without that order, the direction must come from the process. Take $f_B=0$, $f_{Sb}=1$, $s_I=3$ and $s_V=1$. Then $r_B=1$ and $r_{Sb}=3$, so $L=2/3$, although $f_B=0$. The first bound fails because its premise does.

\paragraph{Beside ``$\ge$'': could the bound be sharper?}
Not from the two ratios alone. For $r_B\le r_{Sb}$, the choice $s_I=0$, $f_{Sb}=0$, $s_V=r_{Sb}$, $f_B=L$ reproduces both ratios and meets the bound with equality. For $r_{Sb}\le r_B$, the choice $s_V=0$, $f_B=1$, $s_I=r_B$, $f_{Sb}=U$ does the same for the second bound.

\subsection*{The starting point for the changes}

The model has assumed fractions $f_B=0.95$, $f_{As}=0.4$ and $f_{Sb}=0.05$. Vacancy injection is given the assumed averages $s_V=4$ and $s_I=0.3$. Equation (\ref{eq:r}) yields
\begin{equation}
r_B=0.485,\qquad r_{As}=2.52,\qquad r_{Sb}=3.81,
\end{equation}
and hence $L=0.873$, below the model's $f_B$ as required. Each change under vacancy injection starts again from this state.

To see where the gap comes from, put $q=s_I/s_V$. Then
\begin{equation}
f_B-L=\frac{f_Bq+f_{Sb}(1-f_B)(1-q)}{1-f_{Sb}(1-q)} .
\label{eq:gap}
\end{equation}
The first term in the numerator comes from the remaining interstitials, the second from antimony's own interstitial fraction.

\subsection*{Changes under vacancy injection}

\paragraph{Change 1: both $s_I$ and $s_V$ are doubled.}
\emph{Reasoning.} Every $r_X$ doubles, and the common factor cancels in $r_B/r_{Sb}$. The bound should not move.
\emph{Calculation.} The new ratios are $r_B=0.970$ and $r_{Sb}=7.63$, and $L=0.873$ as before. Larger ratios by themselves do not tighten the bound.

\paragraph{Change 2: $s_V$ alone is doubled.}
\emph{Reasoning.} Vacancies supply a larger share of $r_{Sb}$ than of $r_B$, because $f_{Sb}<f_B$. Both ratios rise, but $r_{Sb}$ rises by the larger factor, so $L$ must rise.
\emph{Calculation.} Differentiation gives
\begin{equation}
\frac{dL}{dq}=-\frac{f_B-f_{Sb}}{[1-f_{Sb}(1-q)]^2}<0 ,
\end{equation}
and halving $q$ takes $L$ from 0.873 to 0.910. Raising $s_V$ further, with $s_I$ fixed, leads to the limit
\begin{equation}
\lim_{q\to0}L=\frac{f_B-f_{Sb}}{1-f_{Sb}}=0.947 .
\end{equation}
The gap that remains in this limit is the second term of (\ref{eq:gap}), which stronger vacancy injection cannot remove.

\paragraph{Change 3: arsenic replaces antimony as boron's partner.}
\emph{Reasoning.} The proof needs nothing of the partner except that its ratio does not exceed $s_V$. The bound with arsenic is therefore valid too. Since $f_{As}>f_{Sb}$, vacancy injection raises arsenic less, and the bound should be weaker.
\emph{Calculation.} $1-r_B/r_{As}=0.808$, against 0.873 with antimony. Among several partners, the one with the largest ratio gives the highest lower bound.

\paragraph{Change 4: the anneal is prolonged by an equal time without injection.}
Let $s_I=s_V=1$ throughout the added time, an assumption of the model.
\emph{Reasoning.} The added time moves both averages halfway towards 1. The contrast between the dopants is diluted, so $L$ should fall.
\emph{Calculation.} Each ratio becomes $(r_X+1)/2$, and
\begin{equation}
L'=1-\frac{r_B+1}{r_{Sb}+1}=L\,\frac{r_{Sb}}{1+r_{Sb}} .
\end{equation}
The bound drops from 0.873 to 0.692. It is still true, but it says less about the same boron.

\paragraph{Change 5: the inert reference runs too hot.}
Let the reference be hotter than the injecting anneal by an assumed 10\,K, at $T_r$ instead of $T$. Let $D_X^*$ follow an Arrhenius law with assumed activation energies $E_B=3.5$\,eV and $E_{Sb}=4.1$\,eV.
\emph{Reasoning.} The hotter reference enlarges both $D_X^*$ and lowers both apparent ratios. Antimony has the larger energy and is lowered more. The quotient $r_B/r_{Sb}$ rises, so the apparent $L$ falls.
\emph{Calculation.} With absolute temperatures and Boltzmann's constant $k$,
\begin{equation}
L_{\mathrm{app}}=1-(1-L)\exp\!\left[\frac{E_{Sb}-E_B}{k}\left(\frac1T-\frac1{T_r}\right)\right]=0.867 ,
\end{equation}
against 0.873. This error is on the safe side: a number below a valid lower bound is itself a valid lower bound. A reference colder by the same amount gives 0.878, above $L$, and the proof does not cover that increase. For equal activation energies the error cancels.

\subsection*{Changing the direction of injection}

\paragraph{Change 6: interstitials are injected instead.}
Take assumed averages $s_I=5$ and $s_V=0.4$ at the same temperature and Fermi level, so that the $f_X$ keep their values.
\emph{Reasoning.} Boron now has the largest ratio and antimony the smallest. The second bound takes over and limits $f_{Sb}$ from above.
\emph{Calculation.} The ratios are $r_B=4.77$, $r_{As}=2.24$ and $r_{Sb}=0.630$, so $f_{Sb}\le U=0.132$.

\paragraph{Change 7: in that anneal, $s_V$ is halved.}
\emph{Reasoning.} Antimony draws a larger share of its ratio from vacancies than boron does. It loses the larger fraction, and $U$ must fall, which tightens the bound.
\emph{Calculation.} With $p=s_V/s_I$,
\begin{equation}
U=\frac{f_{Sb}+(1-f_{Sb})p}{f_B+(1-f_B)p},\qquad
\frac{dU}{dp}=\frac{f_B-f_{Sb}}{[f_B+(1-f_B)p]^2}>0 .
\end{equation}
The bound falls from 0.132 to 0.0924. For $p\to0$ it tends to $f_{Sb}/f_B=0.0526$.

\paragraph{Beside changes 3 and 6: what does arsenic gain?}
Both chains of inequalities hold with arsenic as the dopant to be bounded. Antimony is its partner under vacancy injection, boron under interstitial injection. The starting anneal and that of change 6 together give
\begin{equation}
1-\left.\frac{r_{As}}{r_{Sb}}\right|_{s_V\ge s_I}\le f_{As}\le\left.\frac{r_{As}}{r_B}\right|_{s_I\ge s_V} ,
\end{equation}
that is, $0.339\le f_{As}\le0.470$. Two anneals enclose arsenic from both sides without a value for $f_B$ or $f_{Sb}$.

\subsection*{When the fractions are known}

\paragraph{Beside ``inferred $s_I$ and $s_V$''.}
If $f_B$ and $f_{Sb}$ are known and differ, (\ref{eq:r}) is a pair of linear equations with the solution
\begin{equation}
s_I=\frac{(1-f_{Sb})r_B-(1-f_B)r_{Sb}}{f_B-f_{Sb}},\qquad
s_V=\frac{f_Br_{Sb}-f_{Sb}r_B}{f_B-f_{Sb}} .
\label{eq:inv}
\end{equation}
The difference $f_B-f_{Sb}$ in the denominator shows why two dopants with nearly equal fractions make a poor pair: errors in their ratios are magnified.

\paragraph{Change 8: the antimony ratio is read too high.}
Return to vacancy injection and multiply $r_{Sb}$ by an assumed factor 1.05, with $r_B$ unchanged.
\emph{Reasoning.} More antimony diffusion calls for more vacancies. These would also speed up boron, whose ratio has not changed, so the inferred $s_I$ must fall to compensate.
\emph{Calculation.} From (\ref{eq:inv}),
\begin{equation}
\frac{\partial s_V}{\partial r_{Sb}}=\frac{f_B}{f_B-f_{Sb}},\qquad
\frac{\partial s_I}{\partial r_{Sb}}=-\frac{1-f_B}{f_B-f_{Sb}} .
\end{equation}
The inferred $s_V$ rises from 4 to 4.20, and $s_I$ falls from 0.3 to 0.289.

\paragraph{Beside (\ref{eq:inv}): the third ratio.}
Two dopants fix $s_I$ and $s_V$, so arsenic's ratio is free to determine its own fraction:
\begin{equation}
f_{As}=\frac{r_{As}-s_V}{s_I-s_V}
=f_{Sb}+(f_B-f_{Sb})\frac{r_{As}-r_{Sb}}{r_B-r_{Sb}} .
\end{equation}
With the starting ratios this returns 0.400, the value put into the model. Known fractions for boron and antimony thus turn the interval for arsenic into a single value.